# First-order splitting of the l = ±3 oxygen rotor in germanium: a numerical check

```python
"""
Interstitial oxygen in germanium as a planar rotor in a sixfold potential.

Result under test: for H = -B d^2/dphi^2 + V6 cos(6 phi), the degenerate
pair l = +3, -3 splits at first order by |V6|, half the barrier 2|V6|.

B    rotational constant, hbar^2/(2 I), with I the effective inertia
V6   amplitude of the sixfold potential
l    integer angular momentum about the <111> bond axis
phi  azimuth of the oxygen atom, measured from a mirror plane
Energies are in eV and lengths in angstrom unless B = 1 is stated.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.special import mathieu_a, mathieu_b

L_MAX = 24
L = np.arange(-L_MAX, L_MAX + 1)
PHI = 2 * np.pi * np.arange(256) / 256


def solve_rotor(b_rot, potential):
    """Diagonalize the rotor; potential integrals come from quadrature."""
    values = potential(PHI)
    orders = np.arange(-2 * L_MAX, 2 * L_MAX + 1)
    fourier = np.array([np.mean(values * np.exp(-1j * k * PHI))
                        for k in orders])
    matrix = fourier[L[:, None] - L[None, :] + 2 * L_MAX]
    return np.linalg.eigh(matrix + np.diag(b_rot * L.astype(float) ** 2))


def sixfold(amplitude):
    return lambda phi: amplitude * np.cos(6 * phi)


def pair_splitting(energies, l_abs):
    """Distance between the two levels that grow out of +l and -l."""
    return energies[2 * l_abs] - energies[2 * l_abs - 1]


# ---- Symmetry: pair repulsion from the six back-bonded Ge atoms ----
BOND = 2.45          # rough Ge-Ge bond length, angstrom
DECAY = 0.5          # chosen range of the illustrative repulsion, angstrom


def repulsion_harmonics(radius, both_ends=True):
    """Fourier coefficients of the azimuthal potential (arbitrary scale)."""
    ring = BOND * np.sqrt(8) / 3
    height = BOND / 2 + BOND / 3
    atoms = [(2 * np.pi * k / 3, height) for k in range(3)]
    if both_ends:
        atoms += [(2 * np.pi * k / 3 + np.pi / 3, -height) for k in range(3)]
    total = np.zeros_like(PHI)
    for azimuth, z in atoms:
        distance = np.sqrt((radius * np.cos(PHI) - ring * np.cos(azimuth))**2
                           + (radius * np.sin(PHI) - ring * np.sin(azimuth))**2
                           + z**2)
        total += np.exp(-distance / DECAY)
    return np.fft.fft(total) / len(PHI)


radius = 0.6         # rough off-axis distance of oxygen, angstrom
full = repulsion_harmonics(radius)
half = repulsion_harmonics(radius, both_ends=False)
assert np.max(np.abs(full[1:6])) < 1e-7 * abs(full[6])
assert abs(full[6].imag) < 1e-7 * abs(full[6])
assert abs(full[12]) < 1e-3 * abs(full[6])
assert abs(half[3]) > 10 * abs(full[6])
six_to_three = abs(full[6]) / abs(half[3])


def radial_power(r):
    upper = abs(repulsion_harmonics(1.01 * r)[6])
    lower = abs(repulsion_harmonics(0.99 * r)[6])
    return np.log(upper / lower) / np.log(1.01 / 0.99)


assert abs(radial_power(0.2) - 6) < 0.1
power_at_radius = radial_power(radius)

# ---- First-order law and its corrections, in units with B = 1 ----
for v in (0.01, 0.1, -0.1, 0.5):
    e, _ = solve_rotor(1.0, sixfold(v))
    assert abs(pair_splitting(e, 3) / abs(v) - 1) < 1e-4
e, _ = solve_rotor(1.0, sixfold(0.5))
assert abs((e[5] + e[6]) / 2 - 9 + 0.5**2 / 288) < 0.01 * 0.5**2 / 288
assert abs(pair_splitting(e, 6) / (0.5**2 / 72) - 1) < 0.01
for l_abs in (1, 2, 4, 5):
    assert pair_splitting(e, l_abs) < 1e-10

v_strong = 10.0
e, _ = solve_rotor(1.0, sixfold(v_strong))
deficit = 1 - pair_splitting(e, 3) / v_strong
assert abs(deficit / (v_strong / 144)**2 - 1) < 0.01
q = v_strong / 18
mathieu_split = 9 * (mathieu_a(1, q) - mathieu_b(1, q))
assert abs(mathieu_split - pair_splitting(e, 3)) < 1e-6

# Lower-symmetry terms acting alone
v3_test, v2_test = 0.01, 0.1
e, _ = solve_rotor(1.0, lambda p: v3_test * np.cos(3 * p))
assert abs(pair_splitting(e, 3) / (v3_test**2 / 18) - 1) < 0.01
e, _ = solve_rotor(1.0, lambda p: v2_test * np.cos(2 * p))
assert abs(pair_splitting(e, 3) / (v2_test**3 / 256) - 1) < 0.01
assert abs(pair_splitting(e, 1) / v2_test - 1) < 0.01

# ---- Worked example: rough, round parameters ----
B = 2.0e-4           # eV
V6 = 1.0e-4          # eV
radial_quantum = 0.05    # eV
temperature = 4.0        # K
energy, states = solve_rotor(B, sixfold(V6))
splitting = pair_splitting(energy, 3)
assert abs(splitting / V6 - 1) < 1e-4
relative_correction = (V6 / (144 * B))**2
common_shift = (energy[5] + energy[6]) / 2 - 9 * B

cos3 = ((L == 3) + 0.0 + (L == -3)) / np.sqrt(2)
sin3 = ((L == 3) + 0.0 - (L == -3)) / np.sqrt(2)
assert abs(np.vdot(cos3, states[:, 6]))**2 > 0.999
assert abs(np.vdot(sin3, states[:, 5]))**2 > 0.999
for index in (5, 6):
    assert abs(np.sum(L * np.abs(states[:, index])**2)) < 1e-8

# In-plane dipole lines from the l = +2, -2 level
x_operator = 0.5 * (np.eye(len(L), k=1) + np.eye(len(L), k=-1))
strength = [sum(abs(np.vdot(states[:, f], x_operator @ states[:, i]))**2
                for i in (3, 4)) for f in (5, 6)]
strength_ratio = strength[0] / strength[1]
mixing = V6 / (24 * B)
assert abs(strength_ratio - ((1 + mixing) / (1 - mixing))**2) < 1e-3
line_low, line_high = energy[5] - energy[3], energy[6] - energy[3]
assert abs((line_low + line_high) / 2 - 5 * B) < 0.01 * 5 * B

# Thermal population
thermal = const.k * temperature / const.e
weights = np.exp(-(energy - energy[0]) / thermal)
share = (weights[5] + weights[6]) / weights.sum()

# Inertia, in atomic mass units times angstrom squared
inertia = (const.hbar**2 / (2 * B * const.e)
           / const.atomic_mass / const.angstrom**2)
mass_o, mass_ge = 16.0, 73.0     # rounded masses, u
bare_inertia = mass_o * radius**2
bare_B = B * inertia / bare_inertia
follow = np.sqrt((inertia - bare_inertia) / (2 * mass_ge))


def positions(phi):
    direction = np.array([np.cos(phi), np.sin(phi)])
    return np.array([radius * direction, -follow * direction,
                     -follow * direction])


step = 1e-4
velocity = (positions(0.7 + step) - positions(0.7 - step)) / (2 * step)
moving_inertia = np.sum(np.array([mass_o, mass_ge, mass_ge])
                        * np.sum(velocity**2, axis=1))
assert abs(moving_inertia / inertia - 1) < 1e-6

# ---- Sizes of neglected effects ----
strain, strain_coupling = 1e-5, 1.0      # chosen; coupling in eV
V2 = strain * strain_coupling
V3 = 1e-5                                # chosen, eV
strain_change = 0.0
for angle in np.linspace(0, np.pi, 13):
    e, _ = solve_rotor(B, lambda p: V6 * np.cos(6 * p)
                       + V2 * np.cos(2 * (p - angle)))
    strain_change = max(strain_change, abs(pair_splitting(e, 3) - splitting))
strain_pair_one = pair_splitting(e, 1)
assert strain_change < 0.01 * strain_pair_one
e, _ = solve_rotor(B, lambda p: V6 * np.cos(6 * p) + V3 * np.cos(3 * p))
threefold_change = pair_splitting(e, 3) - splitting

# Radial motion about the ring: x = radius / ring radius, V6(x) = V6 x^6
x = np.linspace(0.4, 1.6, 601)
dx = x[1] - x[0]


def radial_ground(l_abs, sixfold_term):
    diagonal = (2 * B / dx**2 + B * (l_abs**2 - 0.25) / x**2
                + radial_quantum**2 * (x - 1)**2 / (4 * B)
                + sixfold_term * x**6)
    off = np.full(len(x) - 1, -B / dx**2)
    value, vector = eigh_tridiagonal(diagonal, off, select='i',
                                     select_range=(0, 0))
    density = vector[:, 0]**2
    return value[0], np.sum(density * x**6) / np.sum(density)


average_0 = radial_ground(0, 0.0)[1]
average_3 = radial_ground(3, 0.0)[1]
radial_split = radial_ground(3, V6 / 2)[0] - radial_ground(3, -V6 / 2)[0]
assert abs(radial_split / (V6 * average_3) - 1) < 1e-5
assert abs(average_0 - 1 - 15 * B / radial_quantum) < 2e-3
stretch_change = average_3 / average_0 - 1
stretch_formula = 6 * 9 * (2 * B / radial_quantum)**2
assert abs(stretch_change / stretch_formula - 1) < 0.10


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


print("INPUTS (rough or chosen)")
show("rotational constant B", B, "eV", ".3e")
show("sixfold amplitude V6", V6, "eV", ".3e")
show("off-axis radius", radius, "angstrom")
show("radial quantum", radial_quantum, "eV")
show("temperature", temperature, "K")
show("oxygen mass", mass_o, "u")
show("germanium mass", mass_ge, "u")
print("SYMMETRY MODEL (illustration)")
show("Ge-Ge bond length", BOND, "angstrom")
show("repulsion range", DECAY, "angstrom")
show("sixfold / one-end threefold amplitude", six_to_three, "", ".3e")
show("radial power of sixfold term at radius", power_at_radius, "", ".3f")
print("LEVELS AND SPLITTING")
show("barrier 2 V6", 2 * V6, "eV", ".3e")
show("unsplit level 9B", 9 * B, "eV", ".4e")
show("level l=0", energy[0], "eV", ".4e")
show("level l=+-1", energy[1], "eV", ".5e")
show("level l=+-2", energy[3], "eV", ".5e")
show("lower l=3 level (sine)", energy[5], "eV", ".5e")
show("upper l=3 level (cosine)", energy[6], "eV", ".5e")
show("splitting, full diagonalization", splitting, "eV", ".6e")
show("splitting as frequency", splitting * const.e / const.h / 1e9,
     "GHz", ".2f")
show("common shift of the pair", common_shift, "eV", ".3e")
show("relative third-order correction", relative_correction, "", ".3e")
show("l=+-6 splitting", pair_splitting(energy, 6), "eV", ".3e")
show("relative deficit at V6 = 10 B", deficit, "", ".3e")
print("SPECTRUM AND POPULATION")
show("lower line from l=+-2", line_low, "eV", ".4e")
show("upper line from l=+-2", line_high, "eV", ".4e")
show("mixing parameter V6/(24B)", mixing, "", ".4f")
show("strength ratio lower/upper", strength_ratio, "", ".4f")
show("thermal energy kT", thermal, "eV", ".3e")
show("thermal share of l=+-3 pair", 100 * share, "percent", ".3f")
print("INERTIA")
show("inertia implied by B", inertia, "u angstrom^2", ".3f")
show("bare-oxygen inertia", bare_inertia, "u angstrom^2", ".3f")
show("B of bare oxygen", bare_B, "eV", ".3e")
show("Ge following radius needed", follow, "angstrom", ".3f")
print("NEGLECTED EFFECTS")
show("chosen strain", strain, "", ".1e")
show("chosen strain coupling", strain_coupling, "eV")
show("twofold strain term V2", V2, "eV", ".1e")
show("strain splitting of l=+-1", strain_pair_one, "eV", ".3e")
show("largest change of l=3 splitting, twofold strain term alone", strain_change, "eV", ".2e")
show("threefold term V3", V3, "eV", ".1e")
show("V3 change of l=3 splitting", threefold_change, "eV", ".3e")
show("zero-point average of (r/r0)^6, l=0", average_0, "", ".4f")
show("centrifugal change of V6, l=3", 100 * stretch_change,
     "percent", ".3f")
print("ALL CHECKS PASSED")
```

Running it gives:

```
INPUTS (rough or chosen)
rotational constant B: 2.000e-04 eV
sixfold amplitude V6: 1.000e-04 eV
off-axis radius: 0.6 angstrom
radial quantum: 0.05 eV
temperature: 4 K
oxygen mass: 16 u
germanium mass: 73 u
SYMMETRY MODEL (illustration)
Ge-Ge bond length: 2.45 angstrom
repulsion range: 0.5 angstrom
sixfold / one-end threefold amplitude: 7.994e-03
radial power of sixfold term at radius: 5.795
LEVELS AND SPLITTING
barrier 2 V6: 2.000e-04 eV
unsplit level 9B: 1.8000e-03 eV
level l=0: -6.9439e-07 eV
level l=+-1: 1.99219e-04 eV
level l=+-2: 7.98751e-04 eV
lower l=3 level (sine): 1.74983e-03 eV
upper l=3 level (cosine): 1.84983e-03 eV
splitting, full diagonalization: 9.999879e-05 eV
splitting as frequency: 24.18 GHz
common shift of the pair: -1.736e-07 eV
relative third-order correction: 1.206e-05
l=+-6 splitting: 6.944e-07 eV
relative deficit at V6 = 10 B: 4.794e-03
SPECTRUM AND POPULATION
lower line from l=+-2: 9.5108e-04 eV
upper line from l=+-2: 1.0511e-03 eV
mixing parameter V6/(24B): 0.0208
strength ratio lower/upper: 1.0869
thermal energy kT: 3.447e-04 eV
thermal share of l=+-3 pair: 0.468 percent
INERTIA
inertia implied by B: 10.450 u angstrom^2
bare-oxygen inertia: 5.760 u angstrom^2
B of bare oxygen: 3.629e-04 eV
Ge following radius needed: 0.179 angstrom
NEGLECTED EFFECTS
chosen strain: 1.0e-05
chosen strain coupling: 1 eV
twofold strain term V2: 1.0e-05 eV
strain splitting of l=+-1: 1.000e-05 eV
largest change of l=3 splitting, twofold strain term alone: 2.30e-09 eV
threefold term V3: 1.0e-05 eV
V3 change of l=3 splitting: 2.643e-08 eV
zero-point average of (r/r0)^6, l=0: 1.0606
centrifugal change of V6, l=3: 0.342 percent
ALL CHECKS PASSED
```
